# Why the imaginary part of the first Matsubara self-energy of a Fermi liquid lacks $T^2$: a numerical check

```python
# First-Matsubara-frequency rule for a local Fermi liquid (k_B = 1, w_n = (2n+1) pi T).
# If -Im Sigma^R(w,T) = C (w^2 + pi^2 T^2) + quartic even terms + odd terms, then
#   Im Sigma(i w_n) = -(1/Z - 1) w_n + C (w_n^2 - pi^2 T^2) + O(T^3),
# so Im Sigma(i pi T) has no T^2 term.  rho = -Im Sigma^R/pi, Z = quasiparticle weight.
# Model: semicircular density of states A, half-width D = 1 (energy unit), fixed shifted
# chemical potential mu, A0 = A at the Fermi level, P = particle-hole bubble, P0 = static P at T=0.
# Sigma(i w) = T sum_m V(i W_m) G(i w - i W_m); second order V = U^2 P, ladder V = U^2 P/(1-U P).
# Counter-examples: rho ~ w^2 + b pi^2 T^2 with b = 4; Einstein phonon w0 on a flat band.
import numpy as np
from numpy import pi
from numpy.polynomial import Polynomial
from scipy.signal import fftconvolve
from scipy.special import expit
from scipy import constants

def gl(edges, n):
    x, w = np.polynomial.legendre.leggauss(n)
    e = np.asarray(edges, float)
    mid, half = (e[1:] + e[:-1]) / 2, (e[1:] - e[:-1]) / 2
    return (mid[:, None] + half[:, None] * x).ravel(), (half[:, None] * w).ravel()

def root(z):
    return np.sqrt(z - 1) * np.sqrt(z + 1)
def green(z):
    return 2 / (z + root(z))
def coefficients(temps, y):
    return Polynomial.fit(temps, y, 8).convert().coef

U, mu = 0.5, 0.3
A0 = 2 / pi * np.sqrt(1 - mu**2)
print(f"inputs: D = 1, U = {U} D, mu = {mu} D; A0 = {A0:.6f} 1/D")

# thermal phase space of 3 and 5 fermions by explicit convolution (T = 1)
h, M = 0.05, 1200
empty = expit(h * np.arange(-M, M + 1))
c3 = np.convolve(np.convolve(empty, empty), empty) * h**2
c5 = np.convolve(np.convolve(c3, empty), empty) * h**2
for k in (0, 30, 80):
    w = k * h
    i3, i5 = (1 + np.exp(-w)) * c3[3 * M + k], (1 + np.exp(-w)) * c5[5 * M + k]
    assert abs(i3 / ((w**2 + pi**2) / 2) - 1) < 1e-9
    assert abs(i5 / ((w**2 + pi**2) * (w**2 + 9 * pi**2) / 24) - 1) < 1e-9
    print(f"phase space at w/T = {w:.1f}: I3 = {i3:.6f} T^2, I5 = {i5:.5f} T^4")

# finite-temperature Matsubara self-energies
N = 1500
angle = np.arange(1, N + 1) * pi / (N + 1)
xb, wb = np.cos(angle), 2 / (N + 1) * np.sin(angle)**2
def sigma(T):
    beta, eps = 1 / T, xb - mu
    wn = (2 * np.arange(3) + 1) * pi * T
    tau, wt = gl(np.linspace(0, beta, int(beta / 4) + 2), 16)
    g = -np.exp(-np.outer(tau, eps) - np.logaddexp(0, -beta * eps)) @ wb
    second = np.exp(1j * np.outer(wn, tau)) @ (wt * U**2 * g**2 * g[::-1])
    mmax = int(40 / (2 * pi * T))
    occ = wb * expit(-beta * eps)
    bos = 2 * pi * T * np.arange(1, mmax + 1)
    P = np.concatenate(([-4 * occ @ xb], -2 * green(xb + 1j * bos[:, None]).real @ occ))
    m = np.arange(-mmax, mmax + 1)
    Pm = P[np.abs(m)]
    gs = green(mu + 1j * (wn[:, None] - 2 * pi * T * m))
    by_sum = T * gs @ (U**2 * Pm)
    assert np.all(abs(by_sum.imag / second.imag - 1) < 1e-4)  # cutoff of the bosonic sum
    return second, second + T * gs @ (U**3 * Pm**2 / (1 - U * Pm))

# T = 0: 1/Z - 1 from the slope of Im Sigma(i w) at w -> 0+
t0 = np.arccos(mu)
th, wth = gl(t0 + (pi - t0) * np.array([0, .25, .5, .75, .9, .97, .99, .997, 1]), 24)
x0, w0 = np.cos(th), 2 / pi * np.sin(th)**2 * wth
o1, v1 = gl([0, .25, .5, 1, 2, 4, 8], 24)
t2, v2 = gl([0, 1 / 8], 24)
om, wom = np.concatenate((o1, 1 / t2)), np.concatenate((v1, v2 / t2**2))
P_om, P0 = -2 * green(x0 + 1j * om[:, None]).real @ w0, -4 * w0 @ x0
assert abs(P0 - 8 / (3 * pi) * (1 - mu**2)**1.5) < 1e-12
z = mu + 1j * om
slope_g = (-2 / (root(z) * (z + root(z)))).real
vertex = [lambda p: U**2 * p, lambda p: U**2 * p / (1 - U * p)]
mass = [A0 * V(P0) - (wom * V(P_om)) @ slope_g / pi for V in vertex]
C = [pi * U**2 * A0**3 / 2, pi * U**2 * A0**3 / (2 * (1 - U * P0)**2)]
names = ["second order", "ladder"]
print(f"P0 = {P0:.6f} 1/D, 1 - U P0 = {1 - U * P0:.6f}")

# real-axis second-order spectral function by convolution
h, M = 2e-4, 6500
e = h * np.arange(-M, M + 1)
A = 2 / pi * np.sqrt(np.clip(1 - (e + mu)**2, 0, None))
wr = h * np.arange(-3 * M, 3 * M + 1)
def rho(f):
    p, q = A * (1 - f), A * f
    return U**2 * h**2 * (fftconvolve(fftconvolve(p, p), q[::-1]) + fftconvolve(fftconvolve(q, q), p[::-1]))
T = 0.01
r = rho(expit(-e / T))
for k in (0, 75, 150):
    ratio = (r[3 * M + k] + r[3 * M - k]) / 2 / (C[0] / pi * ((k * h)**2 + (pi * T)**2))
    assert abs(ratio - 1) < 3e-3  # quartic correction is about 1e-3 here
    print(f"T = 0.01 D, w = {k * h:.3f} D: even rho / Fermi-liquid form = {ratio:.5f}")
s_ref = sigma(T)[0]
for n in range(3):
    s_real = h * np.sum(r / (1j * (2 * n + 1) * pi * T - wr))
    assert abs(s_real / s_ref[n] - 1) < 3e-4  # band-edge grid error
r0 = rho(0.5 * (1 - np.sign(e)))
integrand = r0 / np.where(wr == 0, 1.0, wr**2)
integrand[3 * M] = C[0] / pi
moment = h * integrand.sum()
assert abs(moment / mass[0] - 1) < 1e-3  # O(h) error of the sharp Fermi step
print(f"second order: int rho(w,0)/w^2 dw = {moment:.5f}, slope value 1/Z-1 = {mass[0]:.7f}")

# expansion in T: Im Sigma(i w_n) = a1 T + a2 T^2 + a3 T^3 + a4 T^4 + ...
temps = np.linspace(0.004, 0.02, 12)
data = np.array([sigma(t) for t in temps])
print(f"fit: {len(temps)} temperatures, {temps[0]} to {temps[-1]} D, degree 8 for Im Sigma/T")
re2 = []
for i, name in enumerate(names):
    print(f"{name}: 1/Z-1 = {mass[i]:.7f}, Z = {1 / (1 + mass[i]):.7f}, C = {C[i]:.7f} 1/D")
    a = [coefficients(temps, data[:, i, n].imag / temps) for n in range(3)]
    for n in range(3):
        f1, f2 = -mass[i] * (2 * n + 1) * pi, 4 * pi**2 * n * (n + 1) * C[i]
        assert abs(a[n][0] / f1 - 1) < 1e-5
        assert abs(a[n][1] - f2) < (1e-4 * 8 * pi**2 * C[i] if n == 0 else 1e-3 * f2)
        print(f"  n={n}: a1 = {a[n][0]:.6f} (formula {f1:.6f}), a2 = {a[n][1]:.5f} (formula {f2:.5f}) 1/D")
    print(f"  a3(n=0) = {a[0][2]:.4f} 1/D^2; a4(n=0) = {a[0][3]:.2f}, a4(n=1) = {a[1][3]:.1f} 1/D^3")
    if i == 0:
        assert abs(a[0][3]) < 0.02 * abs(a[1][3])
    b = coefficients(temps, data[:, i, 0].real)
    assert abs(b[1]) < 1e-5
    re2.append(b[2])
    print(f"  Re Sigma(i pi T) without Hartree: {b[0]:.6f} D, T^2 coefficient {b[2]:.4f} 1/D")
assert max(abs(x) for x in re2) > 1e-3

# worked numbers at two temperatures
example = {t: sigma(t) for t in (0.005, 0.01)}
for i, name in enumerate(names):
    Z, err = 1 / (1 + mass[i]), {}
    for t, s in example.items():
        im = s[i].imag
        zn = [1 / (1 - im[n] / ((2 * n + 1) * pi * t)) for n in (0, 1)]
        err[t] = [x - Z for x in zn]
        c_est = (im[1] - 3 * im[0]) / (8 * pi**2 * t**2)
        print(f"{name}, T = {t} D: Im S0 = {im[0]:.7e} D, Im S1 = {im[1]:.7e} D")
        print(f"  Z_0 = {zn[0]:.6f}, Z_1 = {zn[1]:.6f}, C estimate = {c_est:.5f} 1/D")
        assert abs(c_est / C[i] - 1) < 30 * t  # relative error is O(T)
    q0, q1 = err[0.01][0] / err[0.005][0], err[0.01][1] / err[0.005][1]
    assert 3.8 < q0 < 4.2 and 1.7 < q1 < 2.3
    print(f"  error ratio on doubling T: Z_0 {q0:.3f}, Z_1 {q1:.3f}")
print(f"for D = 1 eV: T = 0.01 D is {0.01 * constants.e / constants.k:.2f} K, "
      f"ladder Im S0 = {1e3 * example[0.01][1][0].imag:.4f} meV")

# a thermal coefficient b different from 1 leaves a T^2 term (C = 1/D, Gaussian cutoff)
b, y = 4.0, []
for t in temps:
    w1 = pi * t
    x, wx = gl(np.concatenate(([0], w1 * 2.0**np.arange(0, 11))), 24)
    y.append(-2 * (wx * (x**2 + b * w1**2) * np.exp(-x**2)) @ (1 / (x**2 + w1**2)))
a2 = coefficients(temps, np.array(y))[1]
assert abs(a2 / (-(b - 1) * pi**2) - 1) < 1e-4
print(f"b = {b}: a2(n=0) = {a2:.4f} 1/D, -(b-1) pi^2 C = {-(b - 1) * pi**2:.4f} 1/D")

# Einstein phonon (w0 = 1) on a flat band: real-axis quadrature against the truncated sum
lam = 0.5
phi, wphi = gl(np.linspace(0, pi / 2, 41), 16)
for t in (0.2, 1.0, 3.0):
    rho_ph = lambda w: lam / 2 * (2 / np.expm1(1 / t) + expit(-(1 + w) / t) + expit(-(1 - w) / t))
    im = [-2 * wphi @ rho_ph((2 * n + 1) * pi * t * np.tan(phi)) for n in (0, 1)]
    assert abs(im[0] / (-pi * lam * t) - 1) < 1e-9
    assert abs(im[1] / (-pi * lam * t * (1 + 2 / (1 + (2 * pi * t)**2))) - 1) < 1e-9
    assert abs(rho_ph(0.0) * np.sinh(1 / t) / lam - 1) < 1e-12
    print(f"phonon lambda = {lam}, T = {t} w0: Im S0/(pi T) = {im[0] / (pi * t):.8f}, "
          f"Im S^R(0) = {-pi * rho_ph(0.0):.5f} w0")

print("finished without a failed check")
```

Output:

```
inputs: D = 1, U = 0.5 D, mu = 0.3 D; A0 = 0.607297 1/D
phase space at w/T = 0.0: I3 = 4.934802 T^2, I5 = 36.52841 T^4
phase space at w/T = 1.5: I3 = 6.059802 T^2, I5 = 45.99210 T^4
phase space at w/T = 4.0: I3 = 12.934802 T^2, I5 = 112.99244 T^4
P0 = 0.736853 1/D, 1 - U P0 = 0.631573
T = 0.01 D, w = 0.000 D: even rho / Fermi-liquid form = 0.99913
T = 0.01 D, w = 0.015 D: even rho / Fermi-liquid form = 0.99906
T = 0.01 D, w = 0.030 D: even rho / Fermi-liquid form = 0.99885
second order: int rho(w,0)/w^2 dw = 0.06813, slope value 1/Z-1 = 0.0681256
fit: 12 temperatures, 0.004 to 0.02 D, degree 8 for Im Sigma/T
second order: 1/Z-1 = 0.0681256, Z = 0.9362195, C = 0.0879554 1/D
  n=0: a1 = -0.214023 (formula -0.214023), a2 = 0.00000 (formula 0.00000) 1/D
  n=1: a1 = -0.642069 (formula -0.642069), a2 = 6.94468 (formula 6.94468) 1/D
  n=2: a1 = -1.070115 (formula -1.070115), a2 = 20.83403 (formula 20.83403) 1/D
  a3(n=0) = 2.5112 1/D^2; a4(n=0) = 0.00, a4(n=1) = 131.6 1/D^3
  Re Sigma(i pi T) without Hartree: 0.013529 D, T^2 coefficient -0.0607 1/D
ladder: 1/Z-1 = 0.1193208, Z = 0.8933989, C = 0.2205031 1/D
  n=0: a1 = -0.374857 (formula -0.374857), a2 = 0.00000 (formula 0.00000) 1/D
  n=1: a1 = -1.124572 (formula -1.124572), a2 = 17.41022 (formula 17.41023) 1/D
  n=2: a1 = -1.874286 (formula -1.874287), a2 = 52.23045 (formula 52.23068) 1/D
  a3(n=0) = 7.0998 1/D^2; a4(n=0) = 0.00, a4(n=1) = 1897.2 1/D^3
  Re Sigma(i pi T) without Hartree: 0.017843 D, T^2 coefficient 0.0360 1/D
second order, T = 0.005 D: Im S0 = -1.0698011e-03 D, Im S1 = -3.0416401e-03 D
  Z_0 = 0.936237, Z_1 = 0.939368, C estimate = 0.08499 1/D
second order, T = 0.01 D: Im S0 = -2.1377206e-03 D, Im S1 = -5.7648773e-03 D
  Z_0 = 0.936289, Z_1 = 0.942359, C estimate = 0.08211 1/D
  error ratio on doubling T: Z_0 3.998, Z_1 1.950
ladder, T = 0.005 D: Im S0 = -1.8733996e-03 D, Im S1 = -5.2103845e-03 D
  Z_0 = 0.893444, Z_1 = 0.900440, C estimate = 0.20761 1/D
ladder, T = 0.01 D: Im S0 = -3.7414887e-03 D, Im S1 = -9.6786881e-03 D
  Z_0 = 0.893579, Z_1 = 0.906870, C estimate = 0.19578 1/D
  error ratio on doubling T: Z_0 3.994, Z_1 1.913
for D = 1 eV: T = 0.01 D is 116.05 K, ladder Im S0 = -3.7415 meV
b = 4.0: a2(n=0) = -29.6088 1/D, -(b-1) pi^2 C = -29.6088 1/D
phonon lambda = 0.5, T = 0.2 w0: Im S0/(pi T) = -0.50000000, Im S^R(0) = -0.02117 w0
phonon lambda = 0.5, T = 1.0 w0: Im S0/(pi T) = -0.50000000, Im S^R(0) = -1.33662 w0
phonon lambda = 0.5, T = 3.0 w0: Im S0/(pi T) = -0.50000000, Im S^R(0) = -4.62624 w0
finished without a failed check
```
